# Linear chain with first and second neighbours: stability and interior maximum

## 1. Premises and conventions

- A ring of $N$ equal masses $M$ has equilibrium spacing $a$. $N$ is even and at least 6, so that the neighbours $n\pm1$, $n\pm2$ of site $n$ are distinct and the zone edge is an allowed wave number.
- $u_n$ is the displacement of mass $n$ along the chain, with $u_{n+N}=u_n$.
- First neighbours interact through a pair energy $\varphi_1$, second neighbours through $\varphi_2$. Terms beyond second order in the displacements are dropped.
- $k$ is the wave number, with allowed values $ka=2\pi m/N$ for integer $m$ and $-\pi<ka\le\pi$. $\omega$ is the angular frequency.

The energy is
$$E=\sum_n\left[\varphi_1(a+u_{n+1}-u_n)+\varphi_2(2a+u_{n+2}-u_n)\right].$$

Its linear terms are $\varphi_1'(a)\sum_n(u_{n+1}-u_n)$ and $\varphi_2'(2a)\sum_n(u_{n+2}-u_n)$. Both sums vanish on the ring, since each displacement enters once with each sign. With
$$K_1=\varphi_1''(a),\qquad K_2=\varphi_2''(2a),$$
the second-order energy is
$$\Phi=\tfrac12K_1\sum_n(u_{n+1}-u_n)^2+\tfrac12K_2\sum_n(u_{n+2}-u_n)^2. \tag{1}$$

A second derivative can have either sign, so no sign is imposed on $K_1$ or $K_2$ at this stage.

## 2. Equation of motion

The displacement $u_n$ occurs in two first-neighbour terms and two second-neighbour terms of (1). Differentiation gives
$$\frac{\partial\Phi}{\partial u_n}=K_1(2u_n-u_{n+1}-u_{n-1})+K_2(2u_n-u_{n+2}-u_{n-2}).$$

Newton's law $M\ddot u_n=-\partial\Phi/\partial u_n$ then reads
$$M\ddot u_n=K_1(u_{n+1}+u_{n-1}-2u_n)+K_2(u_{n+2}+u_{n-2}-2u_n). \tag{2}$$

## 3. Dispersion relation

Insert $u_n=U e^{i(kna-\omega t)}$. A shift by $s$ sites multiplies the wave by $e^{iska}$, and $e^{iska}+e^{-iska}=2\cos ska$. Hence
$$M\omega^2=2K_1(1-\cos ka)+2K_2(1-\cos2ka).$$

Use $1-\cos\theta=2\sin^2(\theta/2)$ in both terms:
$$M\omega^2=4K_1\sin^2\frac{ka}{2}+4K_2\sin^2ka.$$

Since $\sin ka=2\sin(ka/2)\cos(ka/2)$,
$$\boxed{M\omega^2=4\sin^2\frac{ka}{2}\,B(k),\qquad B(k)=K_1+4K_2\cos^2\frac{ka}{2}} \tag{3}$$

The right side is even in $k$, so the range $0\le ka\le\pi$ suffices below.

## 4. Stability

**Energy in Fourier form.** Write $u_n=N^{-1/2}\sum_kU_ke^{ikna}$. By Parseval's theorem,
$$\sum_n(u_{n+s}-u_n)^2=\sum_k|e^{iska}-1|^2|U_k|^2=\sum_k4\sin^2\frac{ska}{2}\,|U_k|^2 .$$

With $s=1$ and $s=2$, equation (1) becomes
$$\Phi=\tfrac12\sum_k4\sin^2\frac{ka}{2}\,B(k)\,|U_k|^2. \tag{4}$$

**Definition.** The chain is called stable if there is a constant $\kappa>0$, the same for every $N$, such that
$$\Phi\ge\tfrac12\kappa\sum_n(u_{n+1}-u_n)^2$$
for every displacement pattern. The energy then rises at least as fast as that of a chain with first-neighbour springs $\kappa$. A uniform shift costs nothing on either side.

**Condition on $B$.** Subtracting the two sides in Fourier form gives
$$\Phi-\tfrac12\kappa\sum_n(u_{n+1}-u_n)^2=\tfrac12\sum_k4\sin^2\frac{ka}{2}\,[B(k)-\kappa]\,|U_k|^2 .$$

The amplitudes of different $|k|$ can be chosen independently. The definition therefore demands $B(k)\ge\kappa$ at every allowed $k\neq0$.

**Necessity.** The zone edge $ka=\pi$ is allowed, and there $B=K_1$. Hence $K_1\ge\kappa>0$. The smallest nonzero allowed value, $ka=2\pi/N$, tends to zero as $N$ grows, and there $B\to K_1+4K_2$. Since $\kappa$ does not depend on $N$, also $K_1+4K_2\ge\kappa>0$.

**Sufficiency.** Put $s=\cos^2(ka/2)$, with $0\le s\le1$. Then
$$B=K_1+4K_2s=(1-s)K_1+s\,(K_1+4K_2)$$
is a weighted mean of the two end values. It is never below the smaller of them. If both are positive, that smaller value serves as $\kappa$. Therefore
$$\boxed{\text{stable}\iff K_1>0\ \text{ and }\ K_1+4K_2>0} \tag{5}$$

A negative $K_2$ is thus permitted down to, but not including, $-K_1/4$. A negative $K_1$ is not permitted, however large $K_2$ is.

**Meaning of the two combinations.**

- *Alternating pattern,* $u_n=(-1)^nU$. Each first-neighbour spring changes length by $2U$ in magnitude, and each second-neighbour spring keeps its length. The energy per site is $2K_1U^2$, so $K_1$ alone resists this pattern.
- *Uniform stretch,* $u_{n+1}-u_n=e$. Each second-neighbour spring stretches by $2e$. The quadratic energy per site is $\tfrac12K_1e^2+\tfrac12K_2(2e)^2=\tfrac12(K_1+4K_2)e^2$.

**What instability does.** If $B(k)<0$ at some allowed $k\ne0$, then (3) gives $\omega^2<0$ there. The two roots $\omega=\pm i|\omega|$ give one growing and one decaying solution of (2).

## 5. Position of the maximum

Assume (5) from here on. Let $x=\cos ka$, which falls steadily from $1$ to $-1$ as $ka$ goes from $0$ to $\pi$. With $\sin^2(ka/2)=(1-x)/2$ and $\cos^2(ka/2)=(1+x)/2$,
$$M\omega^2=G(x)=2(1-x)\,[K_1+2K_2(1+x)]=2K_1(1-x)+4K_2(1-x^2). \tag{6}$$

The derivative is
$$G'(x)=-2K_1-8K_2x=-2K_1(1+rx),\qquad r=\frac{4K_2}{K_1}. \tag{7}$$

Condition (5) is equivalent to $K_1>0$ and $r>-1$. Two cases remain.

**Case $-1<r\le1$.** For $-1<x<1$ we have $|rx|<1$, so $G'(x)<0$. As $k$ rises, $x$ falls and $G$ rises. The frequency increases throughout $0<ka<\pi$ and is largest at the zone edge.

**Case $r>1$, that is $K_2>K_1/4$.** Now $G'$ vanishes at $x_*=-1/r$, which lies between $-1$ and $0$. Completing the square in (6) gives
$$G(x)=\frac{(K_1+4K_2)^2}{4K_2}-4K_2\left(x+\frac{K_1}{4K_2}\right)^2. \tag{8}$$

To check (8), expand the square: the terms in $x^2$ and $x$ are $-4K_2x^2-2K_1x$, and the constant is
$$\frac{K_1^2+8K_1K_2+16K_2^2}{4K_2}-\frac{K_1^2}{4K_2}=2K_1+4K_2,$$
in agreement with (6). Since $K_2>0$, the subtracted term in (8) is nonnegative and vanishes at $x_*$ alone. Hence
$$\boxed{\cos k_*a=-\frac{K_1}{4K_2},\qquad M\omega_{\max}^2=\frac{(K_1+4K_2)^2}{4K_2}\qquad(K_2>K_1/4)} \tag{9}$$

Because $-1<x_*<0$, the maximum lies in $\pi/2<k_*a<\pi$. The square root is increasing, so $\omega$ peaks where $\omega^2$ does.

## 6. The dip at the zone edge

At $ka=\pi$, equation (3) gives
$$\omega_Z=2\sqrt{K_1/M}. \tag{10}$$

Divide (9) by (10) and use $4K_2=rK_1$:
$$\frac{\omega_{\max}}{\omega_Z}=\frac{K_1+4K_2}{4\sqrt{K_1K_2}}=\frac{1+r}{2\sqrt r}. \tag{11}$$

The fractional drop from the peak to the edge is
$$\delta=1-\frac{\omega_Z}{\omega_{\max}}=\frac{(\sqrt r-1)^2}{1+r}, \tag{12}$$
which is positive for $r>1$ and zero at $r=1$.

**Curvature at the edge.** Put $q=\pi-ka$. Then $\sin(ka/2)=\cos(q/2)$ and $\cos(ka/2)=\sin(q/2)$, so
$$M\omega^2=4\cos^2\frac q2\left[K_1+4K_2\sin^2\frac q2\right]=4K_1+(4K_2-K_1)q^2+O(q^4). \tag{13}$$

The edge is a local maximum for $K_2<K_1/4$ and a local minimum for $K_2>K_1/4$. At $K_2=K_1/4$ the product is
$$M\omega^2=4K_1\cos^2\frac q2\left(1+\sin^2\frac q2\right)=4K_1\left(1-\sin^4\frac q2\right),$$
so the edge is still a maximum, but the quadratic term is gone.

## 7. The two soft limits

For small $ka$, $\sin^2(ka/2)\to(ka)^2/4$ and $\cos^2(ka/2)\to1$. Equation (3) then gives $\omega\to ck$ with sound speed
$$c=a\sqrt{\frac{K_1+4K_2}{M}}. \tag{14}$$

Each condition in (5) therefore guards one end of the branch.

- **$K_1\to0^+$ at fixed $K_2>0$.** The edge frequency (10) tends to zero. The sound speed tends to $2a\sqrt{K_2/M}$, which is finite. By (9), $k_*a\to\pi/2$ and $\omega_{\max}\to2\sqrt{K_2/M}$. At $K_1=0$ the even and odd sites are uncoupled, and the alternating pattern shifts them rigidly against each other.
- **$K_1+4K_2\to0^+$ at fixed $K_1>0$.** The sound speed (14) tends to zero, while the edge frequency (10) is unchanged. Here $r\to-1$, so the first case of Section 5 applies and there is no interior maximum. At the limit itself $B=K_1\sin^2(ka/2)$ and $M\omega^2=4K_1\sin^4(ka/2)$, so $\omega$ starts as $k^2$.

| Constants | Stable | Largest frequency |
|---|---|---|
| $K_1>0$, $-K_1/4<K_2\le K_1/4$ | yes | at $ka=\pi$ |
| $K_1>0$, $K_2>K_1/4$ | yes | at $\cos ka=-K_1/(4K_2)$ |
| $K_1\le0$ or $K_1+4K_2\le0$ | no | – |

**Criterion in terms of the two ends.** The inequality $4K_2>K_1$ is the same as $K_1+4K_2>2K_1$. With (10) and (14) it becomes
$$\omega_Z<\sqrt2\,\frac ca. \tag{15}$$

Within this model, the sound speed and the edge frequency decide whether the maximum lies inside the zone.

## 8. From the chain to fcc [100] planes

Let $A$ be the cube edge of an fcc crystal with one atom of mass $M$ per lattice point. In a wave along [100] all atoms of a (100) plane move alike. A quarter turn about a [100] axis through an atom maps the lattice and each such plane onto itself, and it rotates transverse displacements while leaving longitudinal ones alone. A bilinear coupling between the two kinds would change under this rotation, so it vanishes. The longitudinal motion is that of a chain of planes.

The plane spacing is $a=A/2$, so the zone edge lies at $k=\pi/a=2\pi/A$. The model keeps couplings between first and second neighbour planes, with $K_1$ and $K_2$ counted per atom of a plane. Equations (1) to (15) then hold with $M$ the atomic mass.

The cube holds four atoms, so the density is $\rho=4M/A^3$. Elasticity theory for a cubic crystal gives $\rho c^2=C_{11}$ for longitudinal waves along [100]. With (14),
$$C_{11}=\frac{4M}{A^3}\cdot\frac{A^2}{4}\cdot\frac{K_1+4K_2}{M}=\frac{K_1+4K_2}{A},$$
and hence
$$K_1+4K_2=A\,C_{11},\qquad K_2=\frac{A\,C_{11}-K_1}{4}. \tag{16}$$

The condition $K_1+4K_2>2K_1$ for an interior maximum becomes
$$K_1<\tfrac12A\,C_{11}. \tag{17}$$

## 9. Numerical illustration: a model of the Pb [100] zone-edge dip

**Inputs.** The compiled room-temperature value for fcc Pb is $C_{11}=$ 49.66 GPa (Blaschke). The atomic mass is 207.2 amu. The cube edge $A=$ 5 Å and the first-plane constant $K_1=$ 6 N/m are assumed parameters of the model. The frequencies and the dip below are therefore results of the model.

**Force constants.** The product $A\,C_{11}$ is 24.8 N/m. By (17) an interior maximum requires $K_1$ below 12.4 N/m, which the assumed value satisfies. Equation (16) gives $K_2=$ 4.71 N/m, so $r=4K_2/K_1=$ 3.14. Both $K_1$ and $K_1+4K_2$ are positive, and the model is stable.

**Position.** Equation (9) gives $\cos k_*a=$ −0.319, or $k_*a=$ 0.603 $\pi$. The peak sits at that fraction of the distance from the zone centre to the zone edge.

**Frequencies.** With $\nu=\omega/2\pi$, equations (9) and (10) give the last two rows of the table. The first row follows from (6) at $x=0$, where $M\omega^2=2K_1+4K_2$.

| $ka/\pi$ | $\nu$ (THz) |
|---|---|
| 1/2 | 1.51 |
| 0.603 | 1.55 |
| 1 | 1.33 |

The sound speed from (14) is 2120 m/s. The edge frequency lies 0.223 THz below the peak, a fractional drop $\delta=$ 14.4 percent by (12).

**Result:** with the stated inputs, the model's longitudinal [100] branch peaks at $k=$ 0.603 $\times\,2\pi/A$ with $\nu_{\max}=$ 1.55 THz and dips to 1.33 THz at the zone edge.